# Transmission, Reflection and Absorption at One Lossy Site in a Chain: verification in Python

```python
"""One lossy site in a tight-binding chain: transmission, reflection, absorption.

Result under test, for a wave arriving from one side:
    T = 1/(1+g)^2,  R = g^2/(1+g)^2,  A = 2g/(1+g)^2 <= 1/2,
    g = hbar*gamma / (4 J sin k).
J: hopping energy (H = -J sum |n><n+1| + h.c.), k: wave number per site,
gamma: rate at which population is lost from site 0,
A: lost fraction of the incoming flux. Energies are in meV.
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import minimize_scalar
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply


def formula(k, loss, hop):
    """Derived T, R, A; loss means hbar*gamma."""
    g = loss / (4 * hop * np.sin(k))
    return np.array([1, g**2, 2 * g]) / (1 + g)**2


def scatter(k, loss, hop, offset=0.0, left=1.0, right=0.0):
    """Solve the stationary equation on 7 sites with open ends.

    left, right: amplitudes of the incoming waves.
    Returns outgoing amplitudes (left, right), psi_0 and absorbed fraction.
    """
    m = 3
    size = 2 * m + 1
    energy = -2 * hop * np.cos(k)
    matrix = np.diag(np.full(size, energy, dtype=complex))
    matrix += hop * (np.eye(size, k=1) + np.eye(size, k=-1))
    matrix[m, m] -= offset - 0.5j * loss
    # Outside the ends, the outgoing part gains a factor exp(ik) per site.
    matrix[0, 0] += hop * np.exp(1j * k)
    matrix[-1, -1] += hop * np.exp(1j * k)
    drive = -hop * (np.exp(-1j * k * (m + 1)) - np.exp(1j * k * (1 - m)))
    source = np.zeros(size, dtype=complex)
    source[0] = left * drive
    source[-1] = right * drive
    psi = np.linalg.solve(matrix, source)
    phase = np.exp(-1j * k * m)
    out_left = (psi[0] - left * phase) * phase
    out_right = (psi[-1] - right * phase) * phase
    flux_in = 2 * hop * np.sin(k) * (abs(left)**2 + abs(right)**2)
    absorbed = loss * abs(psi[m])**2 / flux_in
    return out_left, out_right, psi[m], absorbed


hop = 1.0
k0 = np.pi / 6
hbar_mev = constants.hbar / constants.e * 1e3      # meV s
hbar_v = 2 * hop * np.sin(k0)
losses = [0.02, 0.2, 2.0, 20.0, 200.0]

# Master equation with a vacuum state against the non-Hermitian Hamiltonian.
sites, centre, test_loss, time = 5, 2, 1.7, 2.3     # time in hbar/meV
h_chain = -hop * (np.eye(sites, k=1) + np.eye(sites, k=-1))
h_full = np.zeros((sites + 1, sites + 1), dtype=complex)
h_full[:sites, :sites] = h_chain
jump = np.zeros_like(h_full)
jump[sites, centre] = np.sqrt(test_loss)
rate_op = jump.conj().T @ jump
one = np.eye(sites + 1)
liouville = (-1j * (np.kron(h_full, one) - np.kron(one, h_full.T))
             + np.kron(jump, jump.conj())
             - 0.5 * (np.kron(rate_op, one) + np.kron(one, rate_op.T)))
start = np.zeros(sites + 1, dtype=complex)
start[0], start[1] = 0.6, 0.8j
rho = np.outer(start, start.conj())
rho_t = (expm(liouville * time) @ rho.ravel()).reshape(rho.shape)
h_eff = h_chain.astype(complex)
h_eff[centre, centre] -= 0.5j * test_loss
psi_t = expm(-1j * h_eff * time) @ start[:sites]
master_error = np.max(np.abs(rho_t[:sites, :sites]
                             - np.outer(psi_t, psi_t.conj())))
assert master_error < 1e-10
assert abs(rho_t[sites, sites].real - (1 - np.vdot(psi_t, psi_t).real)) < 1e-10
survival = np.vdot(psi_t, psi_t).real
assert survival < 0.95      # the comparison involves appreciable loss

# Stationary scattering against the formulas.
for k in [0.2, k0, 1.3, 2.6]:
    for loss in losses:
        r, t, psi_zero, absorbed = scatter(k, loss, hop)
        g = loss / (4 * hop * np.sin(k))
        assert abs(t - 1 / (1 + g)) < 1e-10
        assert abs(r + g / (1 + g)) < 1e-10
        assert np.allclose([abs(t)**2, abs(r)**2, absorbed],
                           formula(k, loss, hop), atol=1e-10)
        assert abs(abs(t)**2 + abs(r)**2 + absorbed - 1) < 1e-10

# Location and height of the maximum, found numerically.
best = minimize_scalar(lambda x: -scatter(k0, np.exp(x), hop)[3],
                       bounds=(-4, 5), method="bounded",
                       options={"xatol": 1e-8})
best_loss, best_absorption = np.exp(best.x), -best.fun
assert abs(best_loss / (2 * hbar_v) - 1) < 1e-4
assert abs(best_absorption - 0.5) < 1e-8

# The bound with a random real energy offset on the lossy site.
rng = np.random.default_rng(4)
largest_random = 0.0
for _ in range(3000):
    k = rng.uniform(0.05, np.pi - 0.05)
    loss = 10**rng.uniform(-3, 3)
    offset = rng.normal() * hop
    r, t, _, absorbed = scatter(k, loss, hop, offset)
    assert abs(absorbed - (1 - abs(r + t)**2) / 2) < 1e-9
    largest_random = max(largest_random, absorbed)
assert largest_random <= 0.5 + 1e-10

# Two-sided input: even is fully absorbed at the optimum, odd never.
even_absorbed = scatter(k0, 2 * hbar_v, hop, left=1, right=1)[3]
odd_absorbed = scatter(k0, 2 * hbar_v, hop, left=1, right=-1)[3]
assert abs(even_absorbed - 1) < 1e-10
assert odd_absorbed < 1e-10

# Wave packets in real time; finite momentum width limits the agreement.
half, width, begin, duration = 450, 40.0, -200, 400.0
n = np.arange(-half, half + 1)
packet = np.exp(-(n - begin)**2 / (4 * width**2) + 1j * k0 * n)
packet /= np.linalg.norm(packet)
packet_rows = []
for loss in [0.2, 2.0, 20.0]:
    onsite = np.where(n == 0, -0.5j * loss, 0)
    bonds = np.full(2 * half, -hop, dtype=complex)
    h_packet = diags([bonds, onsite, bonds], [-1, 0, 1], format="csr")
    final = expm_multiply(-1j * duration * h_packet, packet)
    weight = np.abs(final)**2
    row = np.array([weight[n > 0].sum(), weight[n < 0].sum(),
                    1 - weight.sum()])
    assert np.allclose(row, formula(k0, loss, hop), atol=2e-3)
    packet_rows.append((loss, row))

# Zeno regime: slow decay of a site next to the lossy one.
strong = losses[-1]
pair = np.array([[0, -hop], [-hop, -0.5j * strong]])
slow_rate = np.min(-2 * np.linalg.eigvals(pair).imag)   # hbar * rate, meV
zeno_rate = 4 * hop**2 / strong
assert abs(slow_rate / zeno_rate - 1) < 1e-3
zeno_absorption = zeno_rate * 4 * np.sin(k0)**2 / hbar_v
strong_absorption = scatter(k0, strong, hop)[3]
# The next term of the expansion is of relative size 2/g = 0.02.
assert abs(zeno_absorption / strong_absorption - 1) < 0.03
far = 1e5
far_estimate = 4 * hop**2 / far * 4 * np.sin(k0)**2 / hbar_v
r_far, _, _, a_far = scatter(k0, far, hop)
assert abs(far_estimate / a_far - 1) < 1e-4
assert abs(r_far)**2 > 0.9999 and a_far < 1e-4

# Fixed loss, all wave numbers.
k_grid = np.linspace(0.01, np.pi - 0.01, 401)
band_strong = np.array([scatter(k, 20.0, hop)[3] for k in k_grid])
band_weak = np.array([scatter(k, 2.0, hop)[3] for k in k_grid])
k_best = k_grid[np.argmax(band_strong)]
assert abs(k_best - np.pi / 2) < 1e-6
assert band_strong.max() < 0.5
assert abs(band_weak.max() - 0.5) < 1e-3
assert scatter(1e-4, 2.0, hop)[3] < 1e-3

print(f"hopping J = {hop:.2f} meV")
print(f"wave number k = {k0:.4f} rad per site")
print(f"energy E = {-2 * hop * np.cos(k0):.4f} meV")
print(f"hbar*v = {hbar_v:.4f} meV (v in sites per time)")
print(f"speed v = {hbar_v / hbar_mev:.4e} sites/s")
print("stationary solution (T, R, A, |psi_0|^2 are dimensionless):")
print("hbar*gamma/meV      g        T        R        A   |psi_0|^2")
for loss in losses:
    r, t, psi_zero, absorbed = scatter(k0, loss, hop)
    g = loss / (4 * hop * np.sin(k0))
    print(f"{loss:12.2f} {g:8.2f} {abs(t)**2:8.5f} {abs(r)**2:8.5f} "
          f"{absorbed:8.5f} {abs(psi_zero)**2:10.3e}")
print(f"optimal hbar*gamma, numerical search = {best_loss:.4f} meV")
print(f"optimal gamma = {best_loss / hbar_mev:.4e} 1/s")
print(f"largest absorption at this k = {best_absorption:.6f}")
print(f"largest absorption, 3000 random cases = {largest_random:.6f}")
print(f"even two-sided input, absorbed = {even_absorbed:.6f}")
print(f"odd two-sided input, absorbed = {abs(odd_absorbed):.6f}")
print(f"wave packet: width {width:.0f} sites, start at site {begin}")
for loss, row in packet_rows:
    print(f"packet, hbar*gamma = {loss:.1f} meV: T = {row[0]:.4f}, "
          f"R = {row[1]:.4f}, A = {row[2]:.4f}")
print(f"Zeno case: hbar*gamma = {strong:.0f} meV")
print(f"hbar*(neighbour loss rate), diagonalized = {slow_rate:.6f} meV")
print(f"hbar*(neighbour loss rate), 4J^2/(hbar*gamma) = {zeno_rate:.6f} meV")
print(f"absorption, Zeno estimate = {zeno_absorption:.5f}")
print(f"absorption, full solution = {strong_absorption:.5f}")
print(f"band maximum of A at hbar*gamma = 20 meV: {band_strong.max():.5f}")
print(f"reached at k = {k_best:.4f} rad per site")
print(f"master equation test: survival probability = {survival:.4f}")
print(f"master equation test: largest deviation = {master_error:.1e}")
print("all assertions hold")
```

It prints:

```
hopping J = 1.00 meV
wave number k = 0.5236 rad per site
energy E = -1.7321 meV
hbar*v = 1.0000 meV (v in sites per time)
speed v = 1.5193e+12 sites/s
stationary solution (T, R, A, |psi_0|^2 are dimensionless):
hbar*gamma/meV      g        T        R        A   |psi_0|^2
        0.02     0.01  0.98030  0.00010  0.01961  9.803e-01
        0.20     0.10  0.82645  0.00826  0.16529  8.264e-01
        2.00     1.00  0.25000  0.25000  0.50000  2.500e-01
       20.00    10.00  0.00826  0.82645  0.16529  8.264e-03
      200.00   100.00  0.00010  0.98030  0.01961  9.803e-05
optimal hbar*gamma, numerical search = 2.0000 meV
optimal gamma = 3.0385e+12 1/s
largest absorption at this k = 0.500000
largest absorption, 3000 random cases = 0.498707
even two-sided input, absorbed = 1.000000
odd two-sided input, absorbed = 0.000000
wave packet: width 40 sites, start at site -200
packet, hbar*gamma = 0.2 meV: T = 0.8264, R = 0.0083, A = 0.1654
packet, hbar*gamma = 2.0 meV: T = 0.2500, R = 0.2501, A = 0.4999
packet, hbar*gamma = 20.0 meV: T = 0.0083, R = 0.8265, A = 0.1653
Zeno case: hbar*gamma = 200 meV
hbar*(neighbour loss rate), diagonalized = 0.020002 meV
hbar*(neighbour loss rate), 4J^2/(hbar*gamma) = 0.020000 meV
absorption, Zeno estimate = 0.02000
absorption, full solution = 0.01961
band maximum of A at hbar*gamma = 20 meV: 0.27778
reached at k = 1.5708 rad per site
master equation test: survival probability = 0.5990
master equation test: largest deviation = 2.2e-16
all assertions hold
```
